# Constraining a Local Moment Direction with a Quadratic Transverse Penalty: a program that tests the result

```python
"""Quadratic penalty on the transverse part of local magnetic moments.

Result under test: minimising E + lam * sum_i |x_i|^2, where x_i is the part of
moment m_i perpendicular to a target direction e_i, leaves (for large lam)
    misalignment angle = |torque| / (2 lam m^2)   for each of two equal moments,
    penalty energy     = torque^2 / (2 lam m^2)   per two-atom cell,
with torque = dE_c/dtheta, E_c the energy under the exact direction constraint
and theta the angle between the two targets.  Both vanish as 1/lam.
Model: square lattice, two magnetic atoms per cell, five equal d channels,
half filling, mean-field energy  E = <hopping> - (I/4) sum_i |m_i|^2.
Units: eV, Bohr magnetons (muB), lam in eV/muB^2.  h_i is the local spin field
in the one-electron Hamiltonian, which contains h_i . sigma.
"""
import numpy as np
from scipy.optimize import root
from scipy import constants as const

HOP = 0.25        # nearest-neighbour hopping, eV
STONER = 0.80     # Stoner parameter I, eV
CHANNELS = 5
THETA = np.radians(150.0)
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def make_lattice(n, second_hop=0.0, ligand_hop=0.0, ligand_level=0.0):
    """Hopping matrices on an n x n midpoint mesh, and filled bands per channel."""
    k = (np.arange(n) + 0.5) * np.pi / n
    kx, ky = [a.ravel() for a in np.meshgrid(k, k)]
    sites = 4 if ligand_hop else 2
    T = np.zeros((n * n, sites, sites))
    T[:, 0, 1] = T[:, 1, 0] = -2 * HOP * (np.cos(kx) + np.cos(ky))
    T[:, 0, 0] = T[:, 1, 1] = -4 * second_hop * np.cos(kx) * np.cos(ky)
    if ligand_hop:
        plus = -2 * ligand_hop * np.cos((kx + ky) / 2)
        minus = -2 * ligand_hop * np.cos((kx - ky) / 2)
        for a, b, v in ((0, 2, plus), (1, 3, plus), (0, 3, minus), (1, 2, minus)):
            T[:, a, b] = T[:, b, a] = v
        T[:, 2, 2] = T[:, 3, 3] = ligand_level
    return T, (6 if ligand_hop else 2)


def electrons(h, lattice):
    """Fill the bands in local fields h; return moments, energy E and gap."""
    T, filled = lattice
    nk, ns = T.shape[:2]
    H = np.einsum('kij,ab->kiajb', T, np.eye(2)).astype(complex)
    for i in range(2):
        H[:, i, :, i, :] += np.einsum('c,cab->ab', h[i], SIGMA)
    eps, C = np.linalg.eigh(H.reshape(nk, 2 * ns, 2 * ns))
    occ = C[:, :, :filled].reshape(nk, ns, 2, filled)[:, :2]
    rho = np.einsum('kian,kibn->iab', occ.conj(), occ) * CHANNELS / nk
    m = np.einsum('iab,cab->ic', rho, SIGMA).real
    band = CHANNELS * eps[:, :filled].sum() / nk
    energy = band - np.sum(h * m) - STONER / 4 * np.sum(m * m)
    gap = eps[:, filled].min() - eps[:, filled - 1].max()
    return m, energy, gap


def targets(theta):
    s, c = np.sin(theta / 2), np.cos(theta / 2)
    return np.array([[s, 0, c], [-s, 0, c]])


def transverse(v, e):
    return v - e * np.sum(v * e, axis=1, keepdims=True)


def field_solver(theta, inv_two_lam, lattice, start=None):
    """Solve for the local fields; inv_two_lam = 0 is the exact constraint."""
    e = targets(theta)

    def residual(flat):
        h = flat.reshape(2, 3)
        m = electrons(h, lattice)[0]
        total = h + STONER / 2 * m
        side = transverse(total, e)
        return (total - side + transverse(m, e) - inv_two_lam * side).ravel()

    guess = -STONER / 2 * 4.8 * e if start is None else start
    sol = root(residual, guess.ravel(), tol=1e-13)
    assert np.abs(residual(sol.x)).max() < 1e-9
    h = sol.x.reshape(2, 3)
    m, energy, gap = electrons(h, lattice)
    assert gap > 0
    return m, energy, gap, h


def angle_of(m, e):
    side = np.linalg.norm(transverse(m, e), axis=1)
    return np.arctan2(side, np.sum(m * e, axis=1))


def torque_of(lattice, step=0.002):
    up = field_solver(THETA + step, 0.0, lattice)[1]
    down = field_solver(THETA - step, 0.0, lattice)[1]
    return (up - down) / (2 * step)


lattice = make_lattice(8)
e = targets(THETA)
m_exact, E_exact, gap, h_exact = field_solver(THETA, 0.0, lattice)
length = np.linalg.norm(m_exact[0])
torque = torque_of(lattice)
assert abs(torque_of(make_lattice(12)) / torque - 1) < 1e-6
print(f"hopping {HOP:.2f} eV, Stoner parameter {STONER:.2f} eV, channels {CHANNELS}")
print(f"target angle between moments: {np.degrees(THETA):.1f} deg")
print(f"exact constraint: moment {length:.4f} muB, gap {gap:.3f} eV")
print(f"exact constraint: energy {E_exact:.6f} eV per cell")
print(f"torque dE_c/dtheta: {torque:.5f} eV/rad")
print(f"transverse gradient per site: {abs(torque) / length:.5f} eV/muB")

# Penalised solutions against the prediction from the exact constraint
lams = np.array([0.5, 1.0, 2.0, 4.0, 8.0, 16.0])
angles, penalties, totals = [], [], []
print("lam eV/muB^2 | angle deg | P meV | Ec-Etot meV | Ec-(Etot+P) meV")
for lam in lams:
    m, E, _, h = field_solver(THETA, 1 / (2 * lam), lattice)
    P = lam * np.sum(transverse(m, e) ** 2)
    ang = angle_of(m, e)
    assert abs(ang[0] - ang[1]) < 1e-8
    opening = np.arccos(m[0] @ m[1] / np.prod(np.linalg.norm(m, axis=1)))
    assert opening > THETA          # moments lean towards the ground state
    angles.append(ang[0])
    penalties.append(P)
    totals.append(E + P)
    print(f"{lam:5.1f} | {np.degrees(ang[0]):.5f} | {1e3 * P:.5f} | "
          f"{1e3 * (E_exact - E - P):.5f} | {1e3 * (E_exact - E - 2 * P):.3e}")
angles, penalties, totals = map(np.array, (angles, penalties, totals))
angle_law = abs(torque) / (2 * length ** 2)
penalty_law = torque ** 2 / (2 * length ** 2)
assert abs(lams[-1] * angles[-1] / angle_law - 1) < 0.005
assert abs(lams[-1] * penalties[-1] / penalty_law - 1) < 0.005
slope_angle = np.log2(angles[-1] / angles[-2])
slope_penalty = np.log2(penalties[-1] / penalties[-2])
assert abs(slope_angle + 1) < 0.01 and abs(slope_penalty + 1) < 0.01
assert abs((E_exact - totals[-1]) * lams[-1] / penalty_law - 1) < 0.005
left_over = E_exact - totals - penalties
ratio = left_over[1] / left_over[2]
assert 3.7 < ratio < 4.3            # corrected energy is second order in 1/lam
print(f"lam*angle: predicted {np.degrees(angle_law):.5f}, "
      f"found at largest lam {np.degrees(lams[-1] * angles[-1]):.5f} deg eV/muB^2")
print(f"lam*P: predicted {1e3 * penalty_law:.5f}, "
      f"found at largest lam {1e3 * lams[-1] * penalties[-1]:.5f} meV eV/muB^2")
print(f"log-log slopes, last doubling: angle {slope_angle:.4f}, P {slope_penalty:.4f}")
print(f"corrected-energy error, lam=1 over lam=2: {ratio:.3f}")

# Derivative of the minimum with respect to the penalty strength
LAM = 2.0


def total_energy(h, lam):
    m, E, _ = electrons(h, lattice)
    return E + lam * np.sum(transverse(m, e) ** 2)


m_pen, _, _, h_pen = field_solver(THETA, 1 / (2 * LAM), lattice)
d = 0.02
ends = [total_energy(field_solver(THETA, 1 / (2 * q), lattice)[3], q)
        for q in (LAM + d, LAM - d)]
derivative = (ends[0] - ends[1]) / (2 * d)
side_squared = np.sum(transverse(m_pen, e) ** 2)
assert abs(derivative / side_squared - 1) < 1e-3
print(f"lam=2: dEtot/dlam {derivative:.5e}, sum|x|^2 {side_squared:.5e} muB^2")

# The solution is a local minimum among neighbouring determinants
rng = np.random.default_rng(1)
best = total_energy(h_pen, LAM)
rises = [total_energy(h_pen + 0.01 * rng.normal(size=(2, 3)), LAM) - best
         for _ in range(40)]
assert min(rises) > 0


# Ordinary self-consistency: mix the moments
def moment_map(m, lam):
    h = -STONER / 2 * m + 2 * lam * transverse(m, e)
    return electrons(h, lattice)[0]


def mix(m, lam, alpha, steps):
    for _ in range(steps):
        m = (1 - alpha) * m + alpha * moment_map(m, lam)
    return m


m_mixed = mix(4.8 * e, LAM, 0.1, 280)
assert np.abs(m_mixed - m_pen).max() < 1e-7
print(f"lam=2: largest moment difference, mixing vs field solver: "
      f"{np.abs(m_mixed - m_pen).max():.1e} muB")

# Largest stable mixing from the Jacobian, then from real iterations
jac = np.zeros((6, 6))
for j in range(6):
    dm = np.zeros(6)
    dm[j] = 1e-5
    dm = dm.reshape(2, 3)
    jac[:, j] = (moment_map(m_pen + dm, LAM)
                 - moment_map(m_pen - dm, LAM)).ravel() / 2e-5
lowest = np.linalg.eigvals(jac).real.min()
alpha_limit = 2 / (1 - lowest)
alpha_rule = STONER / (2 * LAM)
assert abs(alpha_limit / alpha_rule - 1) < 0.05
kick = 1e-6 * rng.normal(size=(2, 3))
growth = [np.linalg.norm(mix(m_pen + kick, LAM, f * alpha_limit, 40) - m_pen)
          / np.linalg.norm(kick) for f in (0.9, 1.1)]
assert growth[0] < 0.1 and growth[1] > 10
print(f"lam=2: mixing limit {alpha_limit:.4f} (Jacobian), I/(2 lam) {alpha_rule:.4f}")
print(f"error factor after 40 steps: {growth[0]:.1e} at 0.9 of limit, "
      f"{growth[1]:.1e} at 1.1")

# No torque, no misalignment
tilted = -STONER / 2 * 4.8 * e
m_flat = field_solver(np.pi, 1 / (2 * LAM), lattice, tilted)[0]
assert np.linalg.norm(transverse(m_flat, targets(np.pi))) < 1e-7

# The penalty cannot tell a direction from its opposite
m_rev = mix(4.8 * e * np.array([[-1.0], [1.0]]), LAM, 0.1, 280)
assert np.abs(moment_map(m_rev, LAM) - m_rev).max() < 1e-7
h_rev = -STONER / 2 * m_rev + 2 * LAM * transverse(m_rev, e)
P_rev = LAM * np.sum(transverse(m_rev, e) ** 2)
assert m_rev[0] @ e[0] < -4 and P_rev < 2e-3
print(f"reversed start, lam=2: m1.e1 {m_rev[0] @ e[0]:.4f} muB, P {1e3 * P_rev:.4f} meV")
print(f"reversed branch lies {total_energy(h_rev, LAM) - best:.4f} eV "
      "above the intended one")

# Choosing the penalty for a wanted accuracy from one cheap run
wanted = np.radians(0.1)
lam_next = lams[0] * angles[0] / wanted
m_next, E_next, _, _ = field_solver(THETA, 1 / (2 * lam_next), lattice)
reached = angle_of(m_next, e)[0]
assert abs(reached / wanted - 1) < 0.05
P_next = lam_next * np.sum(transverse(m_next, e) ** 2)
print(f"for 0.1 deg: lam {lam_next:.4f} eV/muB^2, reached {np.degrees(reached):.5f} deg")
print(f"  there P {1e3 * P_next:.4f} meV, estimated mixing limit I/(2 lam) "
      f"{STONER / (2 * lam_next):.4f}")
print(f"  there Ec-(Etot+P) {1e3 * (E_exact - E_next - 2 * P_next):.2e} meV")

# Size of what the model leaves out
kT = const.k * 300 / const.e
E_par = field_solver(0.0, 0.0, lattice)[1]
E_anti = field_solver(np.pi, 0.0, lattice)[1]
exchange = (E_par - E_anti) / 2     # energy scale of one moment among neighbours
tilt = np.degrees(np.sqrt(2 * kT / exchange))
print(f"parallel minus antiparallel energy: {E_par - E_anti:.4f} eV per cell")
print(f"classical mean-field ordering temperature from this difference: "
      f"{exchange * const.e / (3 * const.k):.0f} K")
print(f"neglected thermal tilt at 300 K (rms, small-angle, neighbours held fixed): {tilt:.1f} deg")
print(f"gap/(2kT) at 300 K: {gap / (2 * kT):.1f} (kT {1e3 * kT:.2f} meV)")
second_hop, ligand_hop, ligand_level = 0.075, 0.30, -3.0
torque_second = torque_of(make_lattice(8, second_hop=second_hop))
print(f"with second-neighbour hopping {second_hop} eV: torque {torque_second:.5f} eV/rad")
hybrid = make_lattice(8, ligand_hop=ligand_hop, ligand_level=ligand_level)
torque_hybrid = torque_of(hybrid)
m_h, _, gap_h, _ = field_solver(THETA, 0.0, hybrid)
length_h = np.linalg.norm(m_h[0])
found_h = angle_of(field_solver(THETA, 1 / (2 * lams[-1]), hybrid)[0], e)[0]
law_h = abs(torque_hybrid) / (2 * lams[-1] * length_h ** 2)
assert abs(found_h - law_h) < 0.02 * law_h + 1e-6
print(f"with filled Pt-like band (hop {ligand_hop} eV, level {ligand_level} eV):")
print(f"  torque {torque_hybrid:.5f} eV/rad, moment {length_h:.4f} muB, "
      f"gap {gap_h:.3f} eV")
print(f"  angle at lam=16: found {np.degrees(found_h):.6f}, "
      f"law {np.degrees(law_h):.6f} deg")
anisotropy = 1e-3                   # rough size, eV per cell
print(f"rough anisotropy {1e3 * anisotropy:.1f} meV over torque: "
      f"{100 * anisotropy / abs(torque):.2f} percent")
print("all good")
```

Output:

```
hopping 0.25 eV, Stoner parameter 0.80 eV, channels 5
target angle between moments: 150.0 deg
exact constraint: moment 4.8578 muB, gap 3.739 eV
exact constraint: energy -10.575643 eV per cell
torque dE_c/dtheta: -0.14105 eV/rad
transverse gradient per site: 0.02904 eV/muB
lam eV/muB^2 | angle deg | P meV | Ec-Etot meV | Ec-(Etot+P) meV
  0.5 | 0.33542 | 0.80861 | 0.82568 | 1.707e-02
  1.0 | 0.16946 | 0.41280 | 0.41715 | 4.351e-03
  2.0 | 0.08517 | 0.20857 | 0.20967 | 1.098e-03
  4.0 | 0.04270 | 0.10483 | 0.10511 | 2.760e-04
  8.0 | 0.02138 | 0.05255 | 0.05262 | 6.916e-05
 16.0 | 0.01070 | 0.02631 | 0.02633 | 1.731e-05
lam*angle: predicted 0.17123, found at largest lam 0.17112 deg eV/muB^2
lam*P: predicted 0.42154, found at largest lam 0.42099 meV eV/muB^2
log-log slopes, last doubling: angle -0.9991, P -0.9981
corrected-energy error, lam=1 over lam=2: 3.961
lam=2: dEtot/dlam 1.04294e-04, sum|x|^2 1.04284e-04 muB^2
lam=2: largest moment difference, mixing vs field solver: 4.4e-14 muB
lam=2: mixing limit 0.1993 (Jacobian), I/(2 lam) 0.2000
error factor after 40 steps: 3.0e-04 at 0.9 of limit, 9.0e+02 at 1.1
reversed start, lam=2: m1.e1 -4.9865 muB, P 0.2858 meV
reversed branch lies 0.5303 eV above the intended one
for 0.1 deg: lam 1.6771 eV/muB^2, reached 0.10147 deg
  there P 0.2482 meV, estimated mixing limit I/(2 lam) 0.2385
  there Ec-(Etot+P) 1.56e-03 meV
parallel minus antiparallel energy: 0.6132 eV per cell
classical mean-field ordering temperature from this difference: 1186 K
neglected thermal tilt at 300 K (rms, small-angle, neighbours held fixed): 23.5 deg
gap/(2kT) at 300 K: 72.3 (kT 25.85 meV)
with second-neighbour hopping 0.075 eV: torque -0.14105 eV/rad
with filled Pt-like band (hop 0.3 eV, level -3.0 eV):
  torque -0.09235 eV/rad, moment 4.8376 muB, gap 3.346 eV
  angle at lam=16: found 0.007063, law 0.007066 deg
rough anisotropy 1.0 meV over torque: 0.71 percent
all good
```
